# Potential and Kinetic Energy of a 30 keV Triply Charged Boron Ion

## Problem

A beam of triply charged boron ions, B³⁺, reaches a target with a kinetic energy \(K=30\) keV per ion. Each ion also carries potential energy, because three electrons have been removed from it. Define this energy \(W\) as the energy released when the ion, at rest and far from all matter, takes up three electrons that were at rest at infinity and becomes a neutral atom. Ion and atom are both in their ground states.

The total electronic energies \(E_q\) of boron with charge \(qe\), where \(e>0\), are computed to be:

| \(q\) | \(E_q\) (hartree) |
|---|---|
| 0 | −24.64132 |
| 1 | −24.34007 |
| 2 | −23.41674 |
| 3 | −22.02367 |

They come from coupled-cluster theory with single, double and perturbative triple excitations, CCSD(T), with all electrons correlated and a finite Gaussian basis (12s6p3d). The nucleus is fixed and relativity is left out. One hartree is \(me^4/\hbar^2=27.21\) eV, with \(m\) the electron mass and Gaussian units in the algebra.

1. Estimate \(W\) by scaling from the hydrogen atom.
2. Find \(W\) from the table by summing successive ionization energies.
3. Find the accelerating voltage, the speed of the ion (mass 11 u) and the ratio \(W/K\).
4. Compare the estimate with the solution, and say what changes at a real surface.

## First estimate by scaling

Neutral boron has the configuration \(1s^2\,2s^2\,2p\). The first three electrons to leave all come from the shell \(n=2\). When the \(j\)-th electron is far out, it sees the charge of the ion it leaves behind, which is \(je\). The estimate assumes that it sees this charge at every distance.

For an electron at radius \(r\) around a charge \(Ze\), take the momentum \(p\approx n\hbar/r\), which fits \(n\) wavelengths around the orbit. The energy is then

\[
E(r)=\frac{n^2\hbar^2}{2mr^2}-\frac{Ze^2}{r}.
\]

At the minimum the derivative vanishes:

\[
-\frac{n^2\hbar^2}{mr^3}+\frac{Ze^2}{r^2}=0
\quad\Rightarrow\quad
r=\frac{n^2\hbar^2}{Zme^2}.
\]

Inserting this radius gives

\[
E=\frac{Z^2me^4}{2n^2\hbar^2}-\frac{Z^2me^4}{n^2\hbar^2}
=-\frac{Z^2}{2n^2}\,\frac{me^4}{\hbar^2},
\]

which is also the exact hydrogenic level. With \(Z=j\) and \(n=2\), the ionization energy is \(j^2/8\) hartree. The sum over three electrons is

\[
W_{\rm est}=\frac{1^2+2^2+3^2}{8}=\frac{14}{8}=1.75\ \text{hartree}\approx 48\ \text{eV}.
\]

The ratio to the kinetic energy would be \(48/30\,000\approx0.16\,\%\).

## Solution

### The potential energy

The \(j\)-th ionization energy \(I_j\) is the positive energy needed to take the ion from charge \((j-1)e\) to charge \(je\), from ground state to ground state, leaving the electron at rest at infinity. That electron has zero energy, so

\[
I_j=E_j-E_{j-1}.
\]

Adding the three steps, the intermediate energies cancel:

\[
I_1+I_2+I_3=(E_1-E_0)+(E_2-E_1)+(E_3-E_2)=E_3-E_0 .
\]

Neutralization runs between the same two end states in the opposite direction. By energy conservation it releases what the ionization cost, so \(W=I_1+I_2+I_3\). The sum does not depend on whether the energy leaves as light, as emitted electrons or as heat.

From the table,

\[
\begin{aligned}
I_1&=-24.34007+24.64132=0.30125\ \text{hartree}=8.20\ \text{eV},\\
I_2&=-23.41674+24.34007=0.92333\ \text{hartree}=25.13\ \text{eV},\\
I_3&=-22.02367+23.41674=1.39307\ \text{hartree}=37.91\ \text{eV}.
\end{aligned}
\]

The sum is \(2.61765\) hartree, or

\[
W=71.23\ \text{eV}\approx 71\ \text{eV}.
\]

Adding the rounded values in eV gives 71.24 eV; the last digit differs through rounding alone. Three times the first ionization energy would give 24.59 eV, about a third of \(W\), mainly because the second and third electrons leave ions that are already charged. They also come from the \(2s\) level, which is bound more tightly than \(2p\).

How many digits does the calculation deserve? Second-order perturbation theory (MP2) raises \(W\) by 0.10 eV when the basis is enlarged to 14s8p4d1f. Scalar relativity, evaluated at the Hartree-Fock level, raises it by 0.014 eV, and the motion of the nucleus matters on a scale of 0.004 eV. A different treatment of correlation, the PBE0 functional evaluated on Hartree-Fock densities, gives 71.39 eV. Hartree-Fock theory itself gives 69.30 eV, so electron correlation contributes about 1.9 eV. The value 71 eV is safe to two figures against these changes.

### The kinetic energy

Let the ion start from rest and move along \(x\) in a static potential \(\phi(x)\). Newton's law is \(M\dot v=-qe\,d\phi/dx\). Multiplying by \(v=\dot x\) turns both sides into time derivatives:

\[
\frac{d}{dt}\left(\frac{Mv^2}{2}\right)=-qe\,\frac{d\phi}{dx}\,\dot x=-qe\,\frac{d\phi}{dt}.
\]

Integration from start to exit gives

\[
K=qeU,\qquad U=\phi_{\rm start}-\phi_{\rm exit}.
\]

Only the total voltage enters, not the shape of the field. For \(q=3\),

\[
U=\frac{30\ \text{keV}}{3e}=10\ \text{kV}.
\]

As a test, the equation of motion was integrated numerically through a gap of length \(d\) with the nonuniform field \((U/d)(1/2+x/d)\), whose total voltage is \(U\). With \(U=10\) kV the ion left with 30.00000 keV.

The speed is

\[
v=\sqrt{\frac{2K}{M}}=\sqrt{\frac{2\,(4.806\times10^{-15}\ \text{J})}{1.827\times10^{-26}\ \text{kg}}}\approx 725\ \text{km/s}.
\]

This is about 0.24 % of the speed of light, so the nonrelativistic formula is adequate.

### The ratio

\[
\frac{W}{K}=\frac{71.23\ \text{eV}}{30\,000\ \text{eV}}=0.237\,\% .
\]

The kinetic energy is about 421 times the potential energy.

The ratio depends on what is held fixed. If the voltage is 30 kV instead, the same ion has \(K=3\times30=90\) keV and the ratio falls to 0.079 %. If the ion is slowed to 1 keV, the ratio rises to about 7 %. The two energies are equal at \(K=W\), which needs a voltage of only \(71.23/3\approx24\) V.

## Comparison of estimate and solution

The estimate of 48 eV lies about a third below the computed 71 eV. The terms differ unequally:

| \(j\) | \(j^2/8\) hartree, in eV | \(I_j\) (eV) |
|---|---|---|
| 1 | 3.4 | 8.20 |
| 2 | 13.6 | 25.13 |
| 3 | 30.6 | 37.91 |

The direction of the error follows from a central-field model. Let the leaving electron move in the field of the nucleus, of charge \(5e\), and of the other \(5-j\) electrons, taken as a fixed spherical cloud. If \(N(r)\) of these lie inside radius \(r\), Gauss's law gives an attractive force

\[
F(r)=\frac{[5-N(r)]\,e^2}{r^2}\ \ge\ \frac{je^2}{r^2},
\]

because \(N(r)\le 5-j\). Integrating inward from infinity, the potential energy obeys

\[
V(r)=-\int_r^\infty F(r')\,dr'\ \le\ -\frac{je^2}{r}.
\]

A potential that is nowhere higher cannot raise any level, counted in order from the lowest at a given angular momentum. The \(2s\) and \(2p\) levels therefore lie at or below \(-j^2/8\) hartree, and the estimate is a lower bound on the binding within this model. The model leaves out exchange and the rearrangement of the remaining electrons, so it explains the sign of the error rather than its size.

The sum stops at three because B³⁺ lacks three electrons. A fourth electron would come from the \(1s\) shell, where the formula with \(n=2\) no longer applies. The ion B⁴⁺ has one electron and the exact nonrelativistic energy \(-5^2/2=-12.5\) hartree, so

\[
I_4=-12.5+22.02367=9.52367\ \text{hartree}\approx259\ \text{eV}.
\]

The formula with \(n=2\) would give \(4^2/8=2\) hartree, or 54 eV. With the correct \(n=1\) it gives \(4^2/2=8\) hartree, or 218 eV. The fourth ionization alone costs more than three times as much as the first three together, but it plays no part in the energy of B³⁺.

## What changes at a surface

**Electrons from the solid.** Near a target the electrons do not come from rest at infinity. Each must first be taken out of the solid, at a cost \(\varphi\). The energy released is then

\[
W-3\varphi\approx 71.2-3\times5.0=56.2\ \text{eV},
\]

with \(\varphi=5\) eV as a rough value for the least bound electrons of silicon. This leaves out the binding of the boron atom to the solid.

**Image attraction.** An ion at distance \(z\) from an ideal metal is attracted by its image, which has charge \(-qe\) and lies at distance \(2z\) from the ion. If the ion keeps its charge down to distance \(d\), it gains

\[
\int_d^\infty\frac{(qe)^2}{(2z)^2}\,dz=\frac{(qe)^2}{4d}.
\]

At \(d=1\) nm and \(q=3\) this is 3.24 eV, about 0.01 % of \(K\). It is part of the total energy balance between the distant ion and the final neutral atom, and must not be added to \(W-3\varphi\) as a further release. The formula fails once the ion captures electrons or comes within atomic distances.

**Excited ions.** The definition of \(W\) assumes a ground-state ion. The lowest triplet state of B³⁺, \(1s2s\), lies about 198 eV higher, as computed in a smaller basis with s and p functions only. Its decay to \(1s^2\) by electric dipole radiation is forbidden, because the dipole operator does not connect two states of equal parity. Without relativity the change of total spin forbids it as well. An ion that reaches the target in this state carries about 270 eV, or 0.90 % of \(K\). If a fraction \(f\) of the beam is in this state, the mean potential energy is about \(W+f\times198\) eV. This is the largest of the three corrections for an affected ion, but \(f\) depends on the ion source. Radiative decay on the way to the target hardly changes it, because the triplet lives far longer than the microseconds of flight.

**The real case.** Boron is implanted into silicon at energies from below 1 keV to the MeV range. At a given voltage B³⁺ gains three times the energy of B⁺, which helps to reach high energies. An energy of 30 keV can also be reached with B⁺, at 30 kV. At this \(K\), B⁺ carries about 8.2 eV, or 0.027 %. Real beams also break the assumption of a fixed charge. A B³⁺ ion that captures one electron from residual gas after acceleration keeps nearly all its kinetic energy, but its ground-state potential energy falls to \(I_1+I_2\approx33\) eV.

The ratio \(W/K\) compares total energies, not the places where they are deposited. A 30 keV boron ion comes to rest very roughly 100 nm deep in silicon, which means an average loss of about 300 eV per nm of depth. Scattering makes its path longer than this depth, so the loss per nm of path is smaller. The 56 eV released by neutralization equals the average loss over a few tenths of a nanometre of path. It is negligible for the depth the ion reaches, but this comparison does not settle whether it matters for the outermost atomic layers, where much of it may be released. The computed values used here are collected in the numerical output.

## Computed values

```
Main level: all-electron CCSD(T), uncontracted 12s6p3d basis
Total energy at charge 0: -24.64132 hartree
Total energy at charge 1: -24.34007 hartree
Total energy at charge 2: -23.41674 hartree
Total energy at charge 3: -22.02367 hartree
Ionization energy I1: 8.20 eV
Ionization energy I2: 25.13 eV
Ionization energy I3: 37.91 eV
Sum W = I1 + I2 + I3: 71.23 eV
Wrong estimate 3 I1: 24.59 eV
Fourth ionization energy: 259.2 eV
Hartree-Fock value of W: 69.30 eV
PBE0 value of W on Hartree-Fock densities: 71.39 eV
Largest CCSD(T) minus full-CI error in an I, 6-311G: 0.0051 eV
One-electron basis error: 0.000475 hartree
MP2 change of W, 12s6p3d to 14s8p4d1f: 0.099 eV
Scalar relativistic shift of W: 0.0144 eV
Nuclear-motion scale for W: 0.0036 eV
Kinetic energy K: 30.0 keV
Accelerating voltage for charge 3: 10.0 kV
Kinetic energy from integrated motion: 30.00000 keV
Ion mass used: 11 u
Ion speed: 725.5 km/s
Ratio W/K: 0.237 percent
Ratio K/W: 421
Kinetic energy for 30 kV instead: 90 keV
W/K for 30 kV instead: 0.079 percent
Rough electron binding energy in the solid: 5.0 eV
Release with electrons from the solid: 56.2 eV
Image-energy distance: 1.0 nm
Image energy gain, ideal metal: 3.24 eV
Metastable triplet excitation (12s6p basis): 198.4 eV
Potential energy of metastable ion: 269.6 eV
Metastable potential/K: 0.90 percent
```
